Permanents for pair geminals and the equivalence of AP1roG and pCCD

**The form fixed by symmetry**

Put 2P electrons into K orthonormal spatial orbitals, always two at a time. Let P_i† create an opposite-spin pair in orbital i. Each of P geminals creates one pair spread over the orbitals,

G_p† = Σ_i c_pi P_i†,  p = 1, …, P.

Pair creators commute, and no orbital takes a second pair (Lemma 1). These two facts fix how the coefficient D_S of the determinant with doubly occupied set S depends on the P×K matrix C = (c_pi).

First, each geminal occurs once in the product, so D_S is linear in each row of C. Second, multiplying column i of C by λ is the same as replacing P_i† by λP_i†. A determinant contains P_i† once if i is in S and not at all otherwise. Hence D_S is of degree one in each column belonging to S and independent of the other columns. These conditions leave only

D_S = Σ_σ k_σ c_1σ(1) c_2σ(2) … c_Pσ(P),

where σ runs over the P! one-to-one assignments of the geminals to the orbitals in S. Third, exchanging two geminals leaves the state unchanged, because they commute. Since exchanges generate all permutations, all k_σ are equal. If each geminal creates its pair in one orbital of S, a different one for each, the product is the determinant itself, so the common constant is 1. The result is a permanent, which is a determinant without its alternating signs. Fermi statistics has not disappeared: it acts inside each pair and in the ban on double use of an orbital.

**Conventions**

Let f†_iσ create an electron in orbital i with spin σ, and let |0⟩ be the vacuum. Define

P_i† = f†_i↑ f†_i↓,  P_i = f_i↓ f_i↑,
|S⟩ = ∏_{i∈S} P_i† |0⟩.

The permanent of an n×n matrix M is

perm M = Σ_σ M_1σ(1) M_2σ(2) … M_nσ(n),

and the permanent of the empty matrix is 1. C_S denotes the columns of C that belong to S.

Product states of this type, with one orbital pairing shared by all geminals, are called APIG, the antisymmetrized product of interacting geminals. The geminals need not be orthogonal to each other.

Choose a reference determinant |Φ0⟩ with orbitals 1, …, P occupied. Labels i, j denote occupied orbitals; a, b denote the K − P virtual ones. The AP1roG restriction is

C = [1 | t],  G_i† = P_i† + Σ_a t_ia P_a†.

Each geminal thus has its own reference orbital, with coefficient 1, and no component in the other reference orbitals.

**Theorem**

(a) For every APIG state,

∏_p G_p† |0⟩ = Σ_S perm(C_S) |S⟩.

(b) For AP1roG, let S arise from the reference by emptying the set I and filling the set A, each of size k. Its coefficient is the k×k permanent perm(t_IA), where t_IA has rows I and columns A.

(c) The AP1roG state is the pair coupled-cluster doubles (pCCD) state,

|Ψ⟩ = exp(T)|Φ0⟩,  T = Σ_ia t_ia P_a† P_i.

(d) For a Hamiltonian H with one- and two-body terms, projecting the Schrödinger equation for |Ψ⟩ on |Φ0⟩ and on the one-pair excitations gives the pCCD energy and amplitude equations.

**Lemma 1 (pair algebra)**

The following relations hold:

P_i†P_j† = P_j†P_i†,  (P_i†)² = 0,
P_iP_j† = P_j†P_i for i ≠ j,
P_iP_i†|0⟩ = |0⟩.

Proof. Moving one pair of creators past another takes four anticommutations, and (−1)⁴ = 1. The square contains f†_i↑ twice and vanishes. For i ≠ j, annihilators of orbital i anticommute with creators of orbital j without a remainder, so four sign changes again give commutation. For the last relation, use f_i↑f†_i↑ = 1 − f†_i↑f_i↑:

P_iP_i†|0⟩ = f_i↓ f_i↑ f†_i↑ f†_i↓|0⟩
= f_i↓f†_i↓|0⟩ − f_i↓f†_i↑f_i↑f†_i↓|0⟩.

The first term is |0⟩. In the second, f_i↑ anticommutes with f†_i↓ and then annihilates the vacuum, so the term is zero. ∎

**Proof of (a)**

Multiplying out the geminals gives

∏_p G_p†|0⟩ = Σ_{i₁…i_P} c_1i₁ … c_Pi_P P†_i₁ … P†_i_P|0⟩.

Terms with a repeated orbital vanish because (P_i†)² = 0. The other terms can be grouped by the set S of their orbitals. Each ordering of S gives the same |S⟩, with a plus sign, because pair creators commute. The sum over orderings is Σ_σ ∏_p c_pσ(p) = perm(C_S). ∎

For two geminals and S = {1, 2}, the coefficient is c₁₁c₂₂ + c₁₂c₂₁: either geminal may supply either pair.

**Remark 1: the common pairing is needed**

Let a geminal have an open-shell singlet part as well:

G† = d₁P₁† + d₂P₂† + s(A + B),
A = f†_1↑f†_2↓,  B = f†_2↑f†_1↓.

Use it twice. A² = B² = 0, and A and B commute, so (A + B)² = 2AB. In

AB = f†_1↑ f†_2↓ f†_2↑ f†_1↓

move the last operator two places to the left, which costs no sign, and then exchange the two creators of orbital 2, which costs one:

AB = f†_1↑f†_1↓ f†_2↓f†_2↑ = −P₁†P₂†.

Products of A or B with P₁† or P₂† repeat a spin orbital and vanish. Therefore

(G†)²|0⟩ = (2d₁d₂ − 2s²) P₁†P₂†|0⟩.

With d₁ = 1, d₂ = 0.5 and s = 0.3 the coefficient is 1.00 − 0.18 = 0.82, whereas the permanent of the closed-shell part is 1.00.

A real orbital rotation can remove the open-shell part of one real singlet geminal by diagonalizing its symmetric coefficient matrix. It does so for several geminals at once only if their matrices commute, since matrices diagonal in one basis commute. The shared pairing in (a) is therefore a restriction on a set of different geminals. Their product may still be a closed-shell state in other orbitals. Two singlet pairs in three orbitals, for example, leave a singlet pair of holes, and its symmetric coefficient matrix can always be diagonalized.

**Proof of (b)**

The orbitals in S are the occupied ones outside I, together with A. Since S has P members, I and A have equal size. In C = [1 | t], the column of an occupied orbital j has a single nonzero entry, the 1 in row j. A nonzero term of perm(C_S) must therefore assign geminal j to orbital j for every j outside I. These factors are all 1. The geminals in I remain, to be assigned to the orbitals in A in all possible ways, which gives perm(t_IA). ∎

The first cases are

k = 0: 1,
k = 1: t_ia,
k = 2: t_ia t_jb + t_ib t_ja.

The number of determinants at level k is the number of choices of I times the number of choices of A, binom(P,k) binom(K−P,k). Three pairs in seven orbitals give 1, 12, 18 and 4 determinants for k = 0, 1, 2, 3, in total 35. The matrices whose permanents are needed have few rows when few pairs are moved. If all P pairs leave the reference, a full P×P permanent remains.

**Remark 2: AP1roG restricts APIG**

One might try to bring any C with an invertible occupied block to the form [1 | t] by multiplying it from the left with the inverse of that block. For determinants this would be harmless, since det(MC_S) = det M · det C_S for every S. Permanents have no such product rule, so mixing rows in general changes the state: replacing G₂† by G₂† + aG₁† adds the term a(G₁†)² to the product G₁†G₂†, and this term vanishes only if G₁† involves a single orbital.

Take the APIG matrix with rows

(1, 0.5, 0.3, 0.1) and (0.5, 1, 0.1, 0.3)

and the reference {1, 2}. By (a), the reference coefficient is 1·1 + 0.5·0.5 = 1.25. Moving the pair 1→3 leads to {2, 3}, with coefficient 0.5·0.1 + 0.3·1 = 0.35. Divided by 1.25, this is 0.28. The same calculation gives 0.20 for 1→4, 0.20 for 2→3 and 0.28 for 2→4. For {3, 4} the ratio is

(0.3·0.3 + 0.1·0.1)/1.25 = 0.08.

In AP1roG the four one-pair ratios are the amplitudes, and (b) then forces the two-pair coefficient to be

0.28·0.28 + 0.20·0.20 = 0.1184.

No AP1roG state with this reference and these orbitals equals the given APIG state. Row mixing does produce a matrix [1 | t], but its 1→3 amplitude is 0.3333 instead of 0.28 and its two-pair coefficient is 0.1156 instead of 0.08.

For a single pair, P = 1, nothing is lost: any pair state with a nonzero reference coefficient can be divided by that coefficient. A state with zero reference coefficient lies outside AP1roG for every P.

**Proof of (c)**

Write T = Σ_i τ_i, with

τ_i = g_i†P_i,  g_i† = Σ_a t_ia P_a†.

Occupied and virtual labels are disjoint, so every P_a† commutes with every P_i, and all τ_i commute. Moreover τ_i² = (g_i†)²P_i² = 0, because P_i² = 0: orbital i can be emptied only once. Hence

exp(T) = ∏_i exp(τ_i) = ∏_i (1 + τ_i).

Let X be any product of sums of pair creators that do not involve orbital i. Then P_i commutes with X, and Lemma 1 gives

τ_i P_i† X|0⟩ = g_i† X P_iP_i†|0⟩ = g_i† X|0⟩,

so that

(1 + τ_i) P_i† X|0⟩ = (P_i† + g_i†) X|0⟩.

Apply this to |Φ0⟩ = P₁†P₂†…P_P†|0⟩ for i = 1. The factor P₁† becomes P₁† + g₁†, which does not contain orbital 2, so the rule applies again for i = 2, and so on. After P steps,

exp(T)|Φ0⟩ = ∏_i (P_i† + g_i†)|0⟩ = ∏_i G_i†|0⟩. ∎

The cluster operator lets each reference pair either stay or move once. A geminal of AP1roG describes the same choice.

**Proof of (d)**

Let |Φ_i^a⟩ = P_a†P_i|Φ0⟩. Projecting H|Ψ⟩ = E|Ψ⟩ on the reference and on these states, with ⟨Φ0|Ψ⟩ = 1 and ⟨Φ_i^a|Ψ⟩ = t_ia, gives

E = ⟨Φ0|H|Ψ⟩,
⟨Φ_i^a|H|Ψ⟩ − E t_ia = 0.

The pCCD equations use the transformed Hamiltonian instead:

E = ⟨Φ0|e^(−T) H e^T|Φ0⟩,
⟨Φ_i^a|e^(−T) H e^T|Φ0⟩ = 0.

T moves pairs out of the reference, so ⟨Φ0|T = 0. The only state that T can turn into |Φ_i^a⟩ is |Φ0⟩, with amplitude t_ia, so ⟨Φ_i^a|T = t_ia⟨Φ0| and ⟨Φ_i^a|T² = 0. The exponential series therefore stops:

⟨Φ0|e^(−T) = ⟨Φ0|,
⟨Φ_i^a|e^(−T) = ⟨Φ_i^a| − t_ia⟨Φ0|.

Inserting these bras, with e^T|Φ0⟩ = |Ψ⟩, turns the second set of equations into the first. ∎

**Lemma 2 (which permanents enter)**

For real orbitals the energy is

E = E_ref + Σ_ia t_ia (ia|ia),

where E_ref = ⟨Φ0|H|Φ0⟩ and

(ia|ia) = ∫∫ φ_i(r)φ_a(r) φ_i(r′)φ_a(r′)/|r − r′| dr dr′

is an exchange integral. Energy and amplitude equations together need no permanent larger than 2×2.

Proof. A two-body operator moves at most two electrons, hence at most one pair between closed-shell determinants. From |Φ0⟩ it reaches k ≤ 1, and from |Φ_i^a⟩ it reaches k ≤ 2. To find the element ⟨Φ0|H|Φ_i^a⟩, write the repulsion as

½ Σ (pq|rs) f†_pσ f†_rσ′ f_sσ′ f_qσ.

Returning the pair from a to i requires p = r = i and q = s = a. The spin choices (σ, σ′) = (↑, ↓) and (↓, ↑) both give the operator P_i†P_a. The factor 2 cancels the ½ and leaves (ia|ia). One-body terms move one electron and do not contribute. ∎

**Example: two stretched hydrogen molecules**

Take linear H4 with nuclei at z = −3.5, −1.5, 1.5 and 3.5 bohr in the minimal basis STO-3G. There are two pairs and four orbitals. The two occupied Hartree–Fock orbitals are replaced by their sum and difference divided by √2, and so are the two virtual ones. This gives orbitals 1 (left) and 2 (right), both occupied, and 3 (left) and 4 (right), both virtual. Their mean positions lie within 0.03 bohr of the bond midpoints at ±2.5 bohr. The rotation leaves |Φ0⟩ unchanged: its determinant ±1 enters once for each spin, and (±1)² = 1.

The four equations of (d), solved numerically by Powell's hybrid root finder from zero amplitudes, give

t₁₃ = t₂₄ = −0.185874,  (13|13) = (24|24) = 0.199563 hartree,
t₁₄ = t₂₃ = −0.003441,  (14|14) = (23|23) = 0.009332 hartree.

The two-pair coefficient is the permanent

t₁₃t₂₄ + t₁₄t₂₃ = 0.034549 + 0.000012 = 0.034561.

Nearly all of it comes from each pair being excited within its own molecule. If t₁₄ and t₂₃ were zero, one geminal would use only the left orbitals and the other only the right ones, and the permanent would reduce to a plain product.

By Lemma 2 the correlation energy is

2(−0.185874)(0.199563) + 2(−0.003441)(0.009332) = −0.074251 hartree.

Added to the Hartree–Fock energy of −2.094104 hartree, this gives E = −2.168355 hartree (−59.00 eV).

Two diagonalizations in the same basis serve for comparison. Doubly occupied configuration interaction (DOCI) optimizes the coefficients of all closed-shell determinants freely; full CI includes the open-shell ones too. In the left and right orbitals DOCI gives −2.168337 hartree. Its two-pair coefficient, relative to the reference, is 0.034284, while the permanent of its one-pair ratios is 0.034544. The DOCI state is thus not of AP1roG form, but it misses the permanent rule by less than 1 % of that coefficient.

The pCCD energy lies 1.9·10⁻⁵ hartree below DOCI. This violates no principle, because a projected energy is not an upper bound. The expectation value of H in the same pCCD state, −2.168336 hartree, does lie above DOCI. Minimizing that expectation value over t would be a different method from pCCD, although the form of the state is the same.

Full CI gives −2.171322 hartree, a correlation energy of −0.077219 hartree. With the left and right orbitals pCCD recovers 96.2 % of it. With the original Hartree–Fock orbitals, which spread over both molecules, it recovers 35.8 %: pCCD then gives −2.121724 and DOCI −2.121850 hartree. The two still agree to about 10⁻⁴ hartree, while DOCI lies about 0.05 hartree above full CI. The loss thus comes almost wholly from the restriction to closed shells in these orbitals, not from the permanent rule.

The reason can be seen from a pair in a left orbital L = (u + v)/√2:

P_L† = ½(P_u† + P_v† + f†_u↑f†_v↓ + f†_v↑f†_u↓).

Write M = P_u† + P_v† and O = f†_u↑f†_v↓ + f†_v↑f†_u↓, so that P_L† = ½(M + O) and, for the right orbital R = (u − v)/√2, P_R† = ½(M − O). In the reference the open-shell terms cancel: M² = 2P_u†P_v† and, as in Remark 1, O² = −2P_u†P_v†, so P_L†P_R† = ¼(M² − O²) = P_u†P_v†. They do not cancel in the two large one-pair excitations, which have equal amplitudes t₁₃ = t₂₄. Let M′ and O′ be built in the same way from the two delocalized virtual orbitals, with signs chosen so that their sum is the left orbital. Then

P₃†P₂† + P₁†P₄† = ¼[(M′ + O′)(M − O) + (M + O)(M′ − O′)] = ½(MM′ − OO′).

MM′ and OO′ each consist of four determinants with coefficients ±1. Half the weight of these excitations therefore lies in determinants with four singly occupied delocalized orbitals, which a closed-shell expansion in those orbitals cannot represent. An AP1roG or pCCD energy therefore has a meaning only together with its orbitals. The orbitals here were rotated by symmetry, not optimized, and the minimal basis leaves out most of the dynamic correlation, so even the full-CI energy is a reference within this basis and not a prediction for experiment.
